# Magnetic Dipole and Electric Quadrupole Operators from the A·p Coupling: verification in Python

```python
"""
Result under test: for a transverse plane wave A = A0 eps exp(i k.r - i w t)
acting on an electron (charge -e), the amplitude multiplying e*A0/m,
  W = <f| exp(i k.r) [eps.p + (g/2) i (k x eps).S] |i>,
is to first order in k the sum of
  E1 = <eps.p>
  M1 = (i/2) (k x eps).<L + g S>
  E2 = (i/2) <(k.r)(eps.p) + (eps.r)(k.p)> = -(m w_fi/2) <(k.r)(eps.r)>.
r, p, L, S: position, momentum, orbital and spin angular momentum;
w_fi: transition angular frequency; g: size of the electron spin g-factor.
Atomic units (hbar = m = e = 1) are used inside the program.
"""
import numpy as np
import sympy as sp
from scipy import constants as const

alpha = const.fine_structure
g_spin = abs(const.physical_constants["electron g factor"][0])
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9

# ---------- operator identities on arbitrary wave functions ----------
x, y, z, t = sp.symbols("x y z t", real=True)
R = sp.Matrix([x, y, z])
K = sp.Matrix(sp.symbols("k1 k2 k3", real=True))
EPS = sp.Matrix(sp.symbols("e1 e2 e3", real=True))
psi = sp.Function("psi")(x, y, z)
V_any = sp.Function("V")(x, y, z)


def mom(f):
    return sp.Matrix([-sp.I * sp.diff(f, q) for q in R])


def ham(f, pot):
    return -sum(sp.diff(f, q, 2) for q in R) / 2 + pot * f


kr, er = K.dot(R), EPS.dot(R)
term = kr * EPS.dot(mom(psi))
partner = er * K.dot(mom(psi))
L_psi = R.cross(mom(psi))
assert sp.expand(K.cross(EPS).dot(L_psi) - (term - partner)) == 0

# The commutator gives the symmetric sum, apart from a k.eps term
commutator = kr * er * ham(psi, V_any) - ham(kr * er * psi, V_any)
symmetric_from_H = -sp.I * (-commutator) * (-1) + sp.I * K.dot(EPS) * psi
assert sp.expand(symmetric_from_H - (term + partner)) == 0


# Orbital angular momentum: conserved for a central potential only
def L_y(f):
    return -sp.I * (z * sp.diff(f, x) - x * sp.diff(f, z))


def L_y_commutator(pot):
    return sp.simplify(sp.expand(L_y(ham(psi, pot)) - ham(L_y(psi), pot)))


assert L_y_commutator(-1 / sp.sqrt(x**2 + y**2 + z**2)) == 0
assert L_y_commutator(x**2 / 2 + 2 * z**2) != 0

# ---------- spin term from the Pauli Hamiltonian (g = 2) ----------
pauli = [sp.Matrix([[0, 1], [1, 0]]),
         sp.Matrix([[0, -sp.I], [sp.I, 0]]),
         sp.Matrix([[1, 0], [0, -1]])]
strength = sp.symbols("a", real=True)
eps_t = sp.Matrix([EPS[0], EPS[1],
                   -(K[0] * EPS[0] + K[1] * EPS[1]) / K[2]])
wave = sp.exp(sp.I * kr)
A_vec = eps_t * wave
spinor = sp.Matrix([sp.Function("u")(x, y, z), sp.Function("v")(x, y, z)])


def sigma_dot_pi(s):
    out = sp.zeros(2, 1)
    for i in range(3):
        pi_s = -sp.I * s.diff(R[i]) + strength * A_vec[i] * s
        out += pauli[i] * pi_s
    return out


pauli_H = sigma_dot_pi(sigma_dot_pi(spinor)) / 2
linear = pauli_H.diff(strength).subs(strength, 0)
B_vec = sp.I * K.cross(eps_t) * wave
expected = sp.zeros(2, 1)
for i in range(3):
    expected += A_vec[i] * (-sp.I) * spinor.diff(R[i])
    expected += B_vec[i] * pauli[i] * spinor / 2
for i in range(2):
    assert sp.simplify(sp.expand((linear[i] - expected[i]) / wave)) == 0

# ---------- anisotropic oscillator, k along z, eps along x ----------
n_grid, half = 512, 20.0
ds = 2 * half / n_grid
s = -half + ds * np.arange(n_grid)
q_grid = 2 * np.pi * np.fft.fftfreq(n_grid, ds)


def state(n, w):
    f = (w / np.pi)**0.25 * np.exp(-w * s**2 / 2)
    return f if n == 0 else np.sqrt(2 * w) * s * f


def p1(f):
    return np.fft.ifft(q_grid * np.fft.fft(f))


def braket(f, h):
    return np.sum(np.conj(f) * h) * ds


def oscillator(wx, wz, k):
    """Elements for one x quantum -> one z quantum."""
    xi, xf = state(1, wx), state(0, wx)
    zi, zf = state(0, wz), state(1, wz)
    px, pz = braket(xf, p1(xi)), braket(zf, p1(zi))
    xe, ze = braket(xf, s * xi), braket(zf, s * zi)
    return {"E1": px * braket(zf, zi),
            "zpx": ze * px, "xpz": xe * pz, "xz": xe * ze,
            "Ly": ze * px - xe * pz,
            "M1": 0.5j * k * (ze * px - xe * pz),
            "E2": 0.5j * k * (ze * px + xe * pz),
            "full": px * braket(zf, np.exp(1j * k * s) * zi)}


wx, wz = 0.3, 0.5
w_osc = wz - wx
k_osc = alpha * w_osc
o = oscillator(wx, wz, k_osc)
first = o["M1"] + o["E2"]
assert abs(o["E1"]) < 1e-12
root = np.sqrt(wx * wz)
assert abs(o["M1"] - k_osc * (wx + wz) / (4 * root)) < 1e-12
assert abs(o["E2"] + k_osc * (wz - wx) / (4 * root)) < 1e-12
assert abs(o["E2"] + 0.5 * w_osc * k_osc * o["xz"]) < 1e-12
for a, b in [(0.3, 0.31), (0.3, 0.9), (0.7, 0.4)]:
    c = oscillator(a, b, 0.01)
    assert abs(c["E2"] / c["M1"] + (b - a) / (b + a)) < 1e-9

# The same two terms from the fields at the origin
A_x = sp.exp(sp.I * (k_osc * z - w_osc * t))
origin = {z: 0, t: 0}
B_y = complex(sp.diff(A_x, z).subs(origin))
dz_Ex = complex(sp.diff(-sp.diff(A_x, t), z).subs(origin))
mu_y = -0.5 * o["Ly"]
Q_zx = -3 * o["xz"]
assert abs(-mu_y * B_y - o["M1"]) < 1e-12
assert abs(-Q_zx * dz_Ex / 6 - o["E2"]) < 1e-12


# The neglected remainder grows as k squared
def remainder(k):
    c = oscillator(wx, wz, k)
    return abs(c["full"] / (c["M1"] + c["E2"]) - 1)


rem = remainder(k_osc)
assert rem < 1e-5
rem_ratio = remainder(0.02) / remainder(0.01)
assert abs(rem_ratio - 4) < 0.01

# Spin flip (down -> up) in the oscillator ground state, same wave
S_y = np.array(pauli[1].tolist(), dtype=complex) / 2
spin_first = 0.5 * g_spin * 1j * k_osc * S_y[0, 1]
ground = state(0, wz)
overlap = braket(ground, np.exp(1j * k_osc * s) * ground)
spin_full = spin_first * overlap
assert abs(spin_full / spin_first - 1) < 1e-5

# ---------- hydrogen, fixed nucleus: 1s -> 3d_xz and 1s -> 3p_x ----------
gr, wr = np.polynomial.legendre.leggauss(200)
rad, wr = 40 * (gr + 1), 40 * wr
ct, wt = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(12) / 12
RR, CT, PH = np.meshgrid(rad, ct, phi, indexing="ij")
ST = np.sqrt(1 - CT**2)
X, Y, Z = RR * ST * np.cos(PH), RR * ST * np.sin(PH), RR * CT
WT = (wr * rad**2)[:, None, None] * wt[None, :, None] * 2 * np.pi / 12
r = sp.sqrt(x**2 + y**2 + z**2)


def on_grid(expr):
    return sp.lambdify((x, y, z), expr, "numpy")(X, Y, Z)


def hydrogen(expr):
    """Return normalized values, energy and x, z derivatives."""
    f = on_grid(expr)
    norm = np.sqrt(np.sum(WT * f**2))
    hf = on_grid(ham(expr, -1 / r))
    energy = np.sum(WT * f * hf) / norm**2
    assert np.max(np.abs(hf - energy * f)) / norm < 1e-8
    dx, dz = on_grid(sp.diff(expr, x)), on_grid(sp.diff(expr, z))
    return f / norm, energy, dx / norm, dz / norm


f1s, E1s, dx1s, dz1s = hydrogen(sp.exp(-r))
f3d, E3d, _, _ = hydrogen(x * z * sp.exp(-r / 3))
f3p, E3p, _, _ = hydrogen(x * (6 - r) * sp.exp(-r / 3))
w_H = E3d - E1s
k_H = alpha * w_H
assert abs(E3d - E3p) < 1e-9
h_zpx = np.sum(WT * f3d * Z * (-1j) * dx1s)
h_xpz = np.sum(WT * f3d * X * (-1j) * dz1s)
h_xz = np.sum(WT * f3d * X * Z * f1s)
assert abs(h_zpx + h_xpz - 1j * w_H * h_xz) < 1e-9
assert abs(h_zpx - h_xpz) < 1e-10
h_E2 = -0.5 * w_H * k_H * h_xz
h_full = np.sum(WT * f3d * np.exp(1j * k_H * Z) * (-1j) * dx1s)
h_rem = abs(h_full / h_E2 - 1)
assert h_rem < 1e-4
h_E1 = np.sum(WT * f3p * (-1j) * dx1s)
size_ratio = abs(h_E2 / h_E1)


# ---------- printed numbers ----------
def show(label, value, unit, fmt=".6f"):
    print(f"{label}: {value:{fmt}} {unit}")


print("Atomic units (a.u.) unless another unit is named")
show("fine-structure constant", alpha, "(no unit)", ".8f")
show("electron g-factor, size", g_spin, "(no unit)")
print("Oscillator, one x quantum -> one z quantum")
show("omega_x", wx, "a.u.", ".2f")
show("omega_z", wz, "a.u.", ".2f")
show("transition frequency", w_osc, "a.u.", ".2f")
show("wave number k", k_osc, "a.u.", ".6e")
show("wavelength", 2 * np.pi / k_osc * bohr_nm, "nm", ".2f")
show("|E1 amplitude| below 1e-12", float(abs(o["E1"]) < 1e-12),
     "(1 = true)", ".0f")
show("Im <z p_x>", o["zpx"].imag, "a.u.")
show("Im <x p_z>", o["xpz"].imag, "a.u.")
show("Im <L_y>", o["Ly"].imag, "a.u.")
show("<x z>", o["xz"].real, "a.u.")
show("M1 amplitude", o["M1"].real, "a.u.", ".6e")
show("E2 amplitude", o["E2"].real, "a.u.", ".6e")
show("M1 + E2", first.real, "a.u.", ".6e")
show("full exponential", o["full"].real, "a.u.", ".6e")
show("E2/M1", (o["E2"] / o["M1"]).real, "(no unit)")
show("relative remainder", rem, "(no unit)", ".3e")
show("remainder growth when k doubles", rem_ratio, "(no unit)", ".4f")
show("spin-flip M1 amplitude", spin_first.real, "a.u.", ".6e")
print("Hydrogen, 1s -> 3d_xz (E2) and 1s -> 3p_x (E1)")
show("energy 1s", E1s, "a.u.")
show("energy n=3", E3d, "a.u.")
show("transition frequency", w_H, "a.u.")
show("wave number k", k_H, "a.u.", ".6e")
show("wavelength", 2 * np.pi / k_H * bohr_nm, "nm", ".2f")
show("<3d_xz|x z|1s>", h_xz, "a.u.")
show("Im <3d_xz|z p_x|1s>", h_zpx.imag, "a.u.")
show("Im <3d_xz|x p_z|1s>", h_xpz.imag, "a.u.")
show("E2 amplitude", h_E2, "a.u.", ".6e")
show("full exponential, real part", h_full.real, "a.u.", ".6e")
show("relative remainder", h_rem, "(no unit)", ".3e")
show("Im <3p_x|p_x|1s> (E1)", h_E1.imag, "a.u.")
show("|E2/E1| amplitude ratio", size_ratio, "(no unit)", ".4e")
show("|E2/E1| squared", size_ratio**2, "(no unit)", ".4e")
print("tests ok")
```

Output:

```
Atomic units (a.u.) unless another unit is named
fine-structure constant: 0.00729735 (no unit)
electron g-factor, size: 2.002319 (no unit)
Oscillator, one x quantum -> one z quantum
omega_x: 0.30 a.u.
omega_z: 0.50 a.u.
transition frequency: 0.20 a.u.
wave number k: 1.459471e-03 a.u.
wavelength: 227.82 nm
|E1 amplitude| below 1e-12: 1 (1 = true)
Im <z p_x>: -0.387298 a.u.
Im <x p_z>: 0.645497 a.u.
Im <L_y>: -1.032796 a.u.
<x z>: 1.290994 a.u.
M1 amplitude: 7.536673e-04 a.u.
E2 amplitude: -1.884168e-04 a.u.
M1 + E2: 5.652505e-04 a.u.
full exponential: 5.652499e-04 a.u.
E2/M1: -0.250000 (no unit)
relative remainder: 1.065e-06 (no unit)
remainder growth when k doubles: 3.9997 (no unit)
spin-flip M1 amplitude: 7.305815e-04 a.u.
Hydrogen, 1s -> 3d_xz (E2) and 1s -> 3p_x (E1)
energy 1s: -0.500000 a.u.
energy n=3: -0.055556 a.u.
transition frequency: 0.444444 a.u.
wave number k: 3.243268e-03 a.u.
wavelength: 102.52 nm
<3d_xz|x z|1s>: 0.447466 a.u.
Im <3d_xz|z p_x|1s>: 0.099437 a.u.
Im <3d_xz|x p_z|1s>: 0.099437 a.u.
E2 amplitude: -3.225005e-04 a.u.
full exponential, real part: -3.224947e-04 a.u.
relative remainder: 1.775e-05 (no unit)
Im <3p_x|p_x|1s> (E1): 0.132583 a.u.
|E2/E1| amplitude ratio: 2.4325e-03 (no unit)
|E2/E1| squared: 5.9168e-06 (no unit)
tests ok
```
